# Why a chiral magnet orders by a jump

**Student:** A helimagnet has a smooth order parameter, and Landau theory lets it grow from zero. Where could a jump come from?

**Lecturer:** From the number of modes that soften together. Let me fix the premises first. The field $\mathbf M(\mathbf r)$ is a classical, dimensionless magnetisation, measured in units of a fixed reference magnetisation. Its energy density is

$$
w=\frac{r_0}{2}M^2+\frac J2(\partial_iM_j)^2-D\,\mathbf M\cdot(\nabla\times\mathbf M)+\frac u4(M^2)^2 ,
$$

with $J,D,u>0$ and repeated indices summed. There is no crystal anisotropy and no dipolar interaction. Temperature enters the energy through $r_0$, which rises linearly with $T$.

**Student:** Which modes soften?

**Lecturer:** Take a plane wave along $z$. The vectors $\mathbf e_\lambda=(\hat x+i\lambda\hat y)/\sqrt2$ with $\lambda=\pm1$ satisfy

$$
\nabla\times(\mathbf e_\lambda e^{iqz})=\lambda q\,\mathbf e_\lambda e^{iqz},
$$

and the longitudinal wave, $\lambda=0$, has no curl. The quadratic energy is isotropic under joint rotations of space and magnetisation, so the same holds for every direction of $\mathbf q$. Writing the quadratic energy as $\frac12\sum A_\lambda(q)|M_{\mathbf q\lambda}|^2$ gives

$$
A_\lambda(q)=r_0+Jq^2-2\lambda Dq .
$$

Define $Q=D/J$ and complete the square. For $\lambda=+1$,

$$
A_+(q)=J(q-Q)^2+r_0-JQ^2 .
$$

The minimum lies on the whole sphere $|\mathbf q|=Q$. The other two branches have their minima at $q=0$, higher by $JQ^2$.

**Student:** A ferromagnet also has soft modes. Why should a sphere matter more than a point?

**Lecturer:** Because it changes the sum over fluctuations. We need a controlled way to take that sum, so let me use the Gibbs–Bogoliubov inequality for classical statistical weights: for any trial energy $H_0$, the free energy obeys

$$
F\le F_0+\langle H-H_0\rangle_0 .
$$

I write $\mathbf M=\mathbf m+\boldsymbol\psi$, where $\mathbf m$ is the trial mean field and $\boldsymbol\psi$ is Gaussian. For $H_0$ I take the quadratic energy of $\boldsymbol\psi$, with $r_0$ replaced by a free parameter $r$. Let

$$
r=J(\kappa^2+Q^2),\qquad \kappa>0 .
$$

The three trial stiffnesses are then $J[(q-Q)^2+\kappa^2]$, $J[(q+Q)^2+\kappa^2]$ and $J[q^2+Q^2+\kappa^2]$. So $\kappa$ is the width of the soft shell, and $1/\kappa$ is the correlation length.

## The fluctuation sum

**Student:** Then equipartition gives the amplitude of each mode?

**Lecturer:** Yes, $\langle|\psi_{\mathbf q\lambda}|^2\rangle=k_BT/A$, with $A$ the trial stiffness. For the soft branch the mean square per unit volume is

$$
\langle\psi^2\rangle_+=\frac{k_BT}{2\pi^2J}\int_0^\Lambda\frac{q^2\,dq}{(q-Q)^2+\kappa^2},
$$

where $\Lambda>Q$ is a short-wavelength cutoff. The integrand has the primitive

$$
q+Q\ln\!\big[(q-Q)^2+\kappa^2\big]+\frac{Q^2-\kappa^2}{\kappa}\arctan\frac{q-Q}{\kappa}.
$$

As $\kappa\to0$, the arctangent changes by $\pi$ between the limits. The integral is therefore $\pi Q^2/\kappa$ plus a part that stays finite.

**Student:** And the two other branches?

**Lecturer:** Their stiffnesses contain no zero at $\kappa=0$ that the factor $q^2$ fails to cancel; in fact both are at least $JQ^2$. With the cutoff, their sums stay finite. Collect every finite part into $G_r$ and write the total as

$$
G(\kappa)=\frac c\kappa+G_r,\qquad c=\frac{k_BTQ^2}{2\pi J}.
$$

The premise here is $\kappa\ll Q$: I take $G_r$ at $\kappa=0$, which makes it a constant. The divergent term belongs to one branch, the one whose handedness $D$ selects.

**Student:** So the sphere makes the fluctuations diverge.

**Lecturer:** It does. With a soft point at $q=0$, the factor $q^2$ in three dimensions would remove the divergence: $\int_0^\Lambda q^2dq/(q^2+\kappa^2)$ tends to $\Lambda$. On the sphere that factor is $Q^2$ and survives.

## The trial free energy

**Student:** How does the quartic term feel this?

**Lecturer:** Through Gaussian averages. The trial weight is isotropic, so $\langle\psi_i\psi_j\rangle=\delta_{ij}G/3$ at one point. Odd powers of $\boldsymbol\psi$ average to zero. Expanding the square of $m^2+2\mathbf m\cdot\boldsymbol\psi+\psi^2$,

$$
\langle(M^2)^2\rangle=m^4+2m^2G+\tfrac{4}{3}\,m^2G+\langle\psi^4\rangle
=m^4+\tfrac{10}{3}\,m^2G+\tfrac{5}{3}\,G^2 .
$$

The last coefficient follows from three equal variances $G/3$: Wick's theorem gives $G^2+6(G/3)^2$.

**Student:** You have not told me what $\mathbf m$ looks like. A helix is your guess.

**Lecturer:** It can be proved to be the best choice within this trial family. Denote a spatial average by a bar. The quadratic energy of any mean field is at least $\frac12(r_0-JQ^2)\overline{m^2}$, because $r_0-JQ^2$ is the lowest stiffness. Also $\overline{m^4}\ge(\overline{m^2})^2$. Both bounds are attained by

$$
\mathbf m=A(\cos Qz,\,-\sin Qz,\,0),
$$

which has constant length and satisfies $\nabla\times\mathbf m=Q\mathbf m$. The remaining term, $\frac56uG\,\overline{m^2}$, depends on the mean square alone. Hence, at given $\overline{m^2}=A^2$, no mean field has a lower trial free energy than the helix.

**Student:** What about the free energy of the Gaussian part?

**Lecturer:** Its density $f_0$ depends on $r$ through the term $\frac12r\psi^2$, so $\partial f_0/\partial r=G/2$. With $dr=J\,d(\kappa^2)$ this integrates to

$$
f_0=Jc\kappa+\tfrac12JG_r\kappa^2+\text{const}.
$$

The fluctuating quadratic terms of $H-H_0$ contribute $\frac12(r_0-r)G$. Put together, the trial density is

$$
f=f_0+\tfrac12(r_0-r)G+\tfrac12(r_0-JQ^2)A^2+\tfrac u4\Big(A^4+\tfrac{10}{3}\,A^2G+\tfrac{5}{3}\,G^2\Big).
$$

Now vary $\kappa$ at fixed $A$. The derivative of $f_0$ cancels the derivative of $-\frac12rG$ taken at fixed $G$. What is left is proportional to $dG/d\kappa\ne0$, so

$$
J\kappa^2=r_0-JQ^2+\tfrac53u(G+A^2).
$$

The finite constant $G_r$ just shifts the mean-field parameter. Define

$$
J\kappa_{\rm mf}^2=r_0-JQ^2+\tfrac53uG_r,\qquad
\kappa_{\rm Gi}^3=\frac{5}{3}\,\frac{uc}{J}=\frac{5u\,k_BTQ^2}{6\pi J^2}.
$$

The symbol $\kappa_{\rm mf}^2$ may be negative. In the disordered state, $A=0$, we arrive at the Hartree equation

$$
\boxed{\;\kappa^2=\kappa_{\rm mf}^2+\frac{\kappa_{\rm Gi}^3}{\kappa}\;}
$$

**Student:** Can $\kappa$ reach zero if I cool far enough?

**Lecturer:** No. The function $\kappa^2-\kappa_{\rm Gi}^3/\kappa$ increases from $-\infty$ to $+\infty$ on $\kappa>0$. It takes each value $\kappa_{\rm mf}^2$ exactly once, at a positive $\kappa$. At $\kappa_{\rm mf}^2=0$, where mean-field theory would have its critical point, the solution is $\kappa=\kappa_{\rm Gi}$.

## From a finite width to a first-order transition

**Student:** I object to the usual last step. A finite $\kappa$ in the disordered state does not show that there is a transition at all, let alone a jump.

**Lecturer:** The objection is right. We must find the ordered state and compare free energies. I hold $T$ fixed in $c$, so that temperature acts through $r_0$ alone, and use the scaled quantities

$$
x=\frac{\kappa}{\kappa_{\rm Gi}},\qquad t=\frac{\kappa_{\rm mf}^2}{\kappa_{\rm Gi}^2},\qquad s=\frac{uA^2}{J\kappa_{\rm Gi}^2}.
$$

Substituting $c=\frac{3}{5}\,\frac{J\kappa_{\rm Gi}^3}{u}$ gives $f=(J^2\kappa_{\rm Gi}^4/u)\,\varphi$ plus a term common to all trial states at the same temperature, with

$$
\varphi=\frac{3}{10}\Big(x+\frac tx\Big)+\frac{3}{20x^2}+\frac{ts}2+\frac{s^2}4+\frac{s}{2x}.
$$

**Student:** Two variables, then. Is a stationary point in $x$ really a minimum?

**Lecturer:** Differentiate:

$$
\frac{\partial\varphi}{\partial x}=\frac{3}{10x^2}\Big(x^2-t-\frac1x-\frac53s\Big).
$$

The bracket increases with $x$ and changes sign once. For each $s\ge0$ there is thus one minimum in $x$, and along it

$$
s=\frac35\Big(x^2-t-\frac1x\Big).
$$

This $s$ increases with $x$. It starts from $s=0$ at the disordered solution $x_d$, where $x_d^2-1/x_d=t$. Call the minimised function $\Phi(s)$. Since $\partial\varphi/\partial x=0$ on this curve,

$$
\frac{d\Phi}{ds}=\frac12\Big(t+s+\frac1x\Big)=\frac15\Big(t+\frac1x+\frac32x^2\Big).
$$

**Student:** At $x_d$ that slope is $x_d^2/2$. So a small helix costs free energy at every temperature?

**Lecturer:** That is what the finite $\kappa$ does: the disordered state stays a local minimum of $\Phi$. Order has to come from elsewhere. The function $1/x+\frac32x^2$ has its single minimum at the point $x_*$ with $3x_*^3=1$, where it equals $\frac{3}{2x_*}$. So there are two cases.

- For $t>t_*=-\frac{3}{2x_*}$, the slope is positive everywhere, and the disordered state is the minimum.
- For $t<t_*$, the slope vanishes at two values $x_b<x_*<x_o$.

In the second case $x_d$ lies below both. Indeed $1/x_d=x_d^2+|t|>|t|$ gives $x_d<1/|t|<\frac23x_*$, and the slope is positive at $x_d$. Going up in $s$, the slope is positive, negative and positive again: $x_b$ is a barrier and $x_o$ is an ordered minimum.

**Student:** What amplitude does the ordered minimum have?

**Lecturer:** Insert $t+1/x_o=-\frac32x_o^2$ into the formula for $s$:

$$
s_o=\frac32x_o^2,\qquad A^2=\frac{3}{2}\,\frac{J\kappa_o^2}{u},\qquad \kappa_o=x_o\kappa_{\rm Gi}.
$$

Because $x_o>x_*$, this amplitude cannot shrink to zero continuously.

**Student:** But a local minimum may never become the lowest one.

**Lecturer:** Put the two solutions back into $\varphi$:

$$
\Phi_d=\frac35x_d-\frac{3}{20x_d^2},\qquad
\Phi_o=-\frac{3}{20}x_o-\frac{3}{20x_o^2}-\frac9{16}x_o^4 .
$$

At $t=t_*$ the difference $\Phi_o-\Phi_d$ is 0.0231, so the disordered state is lower. At $t=-5/2$ the ordered solution is $x_o=1$, and the difference is −0.0416. Now the helix is lower, so the two free energies cross between these values.

**Student:** Could they cross again on further cooling?

**Lecturer:** They cannot. At a stationary point, the total $t$ derivative of $\varphi$ equals its explicit one, $3/(10x)+s/2$. With the stationarity condition for $x$ this is $\frac3{10}(x^2-t)$ in both states. Subtracting,

$$
\frac{d}{dt}(\Phi_o-\Phi_d)=\frac3{10}(x_o^2-x_d^2)>0 .
$$

There is one crossing, $t_c$. Above it the disordered state has the lower free energy, below it the helix has. At the crossing, $A$ jumps from zero to a finite value, so within the trial family the transition is first order.

**Student:** Where is the crossing?

**Lecturer:** For negative $t$, Cardano's formula solves $x_d^3+|t|x_d=1$:

$$
x_d=\sqrt[3]{R+\tfrac12}-\sqrt[3]{R-\tfrac12},\qquad R=\sqrt{\tfrac14+\tfrac{|t|^3}{27}} .
$$

With $|t|=1/x_o+\frac32x_o^2$, the condition $\Phi_o=\Phi_d$ is one equation for $x_o$. Its solution is $x_o=$ 0.892, which gives $x_d=$ 0.404 and $t_c=$ −2.32. These three numbers contain no material parameter.

**Student:** Is there a latent heat to go with the jump?

**Lecturer:** There is. Write $\kappa_{\rm mf}^2=\alpha(T-T_0)/J$ with $\alpha=dr_0/dT>0$. Here $T_0$ is the temperature at which $\kappa_{\rm mf}^2$ vanishes. The entropy density is $-\partial f/\partial T$, and the slope just found gives the heat absorbed per volume on heating through $T_c$:

$$
L=\frac{3\alpha T_cJ}{10u}\,(\kappa_o^2-\kappa_d^2),\qquad \kappa_d=x_d\kappa_{\rm Gi}.
$$

It is positive because $x_o>x_d$.

## The uniform susceptibility

**Student:** The soft modes sit at $|\mathbf q|=Q$. Why should a uniform field notice $\kappa$?

**Lecturer:** Because the same fluctuations renormalise $r_0$ for all modes. In the disordered state, add $-\mathbf h\cdot\mathbf M$ to the energy density, with $\mathbf h$ uniform. The mean field is now a uniform $\mathbf m$ parallel to $\mathbf h$. The change of $\kappa$ is of order $m^2$, and $f$ is stationary in $\kappa$, so that change affects $f$ first at order $m^4$. To order $m^2$,

$$
f(m)-f(0)=\tfrac12\Big(r_0+\tfrac53uG\Big)m^2-hm .
$$

By the stationarity condition the bracket is $r=J(\kappa^2+Q^2)$. Minimising over $m$,

$$
\boxed{\;\chi=\frac mh=\frac{1}{J(Q^2+\kappa^2)}=\frac{\chi_0}{1+\kappa^2/Q^2},\qquad \chi_0=\frac1{JQ^2}\;}
$$

Cooling lowers $\kappa$, so $\chi$ rises. It stays below $\chi_0$, since $\kappa$ stays positive.

## Numbers for a model of FeGe

**Student:** Give me one case with numbers, near the ordering temperature of FeGe.

**Lecturer:** The compiled onset of helimagnetic order in B20 FeGe is 278.2 K (Wilhelm 2011), and I set the model's $T_c$ to it. The compiled lattice constant is 4.6995 Å at 295 K (Wilhelm 2007). The rest are assumed model parameters: a helix period of 70 nm, $J=$ 60 meV/nm, $u=$ 2 meV/nm³ and $\alpha=$ 0.1 meV/(K nm³). The results below belong to this model.

The period gives $Q=2\pi/\text{period}=$ 0.0898 nm⁻¹. Then

$$
\kappa_{\rm Gi}=\left(\frac{5u\,k_BT_cQ^2}{6\pi J^2}\right)^{1/3}
$$

is 0.0305 nm⁻¹, or 0.340 $Q$. At the transition:

| Quantity | Disordered side | Helical side |
|---|---|---|
| $\kappa$ (nm⁻¹) | 0.0123 | 0.0272 |
| $1/\kappa$ (nm) | 81.2 | 36.7 |
| $A$ | 0 | 0.183 |

On the disordered side, $\chi/\chi_0=$ 0.982. The transition lies 1.29 K below $T_0$, and the latent heat is 0.148 meV/nm³.

**Student:** You froze $G_r$ at $\kappa=0$. Does that hold up here?

**Lecturer:** Let us test it with the cutoff $\Lambda=\pi/a$, where $a$ is the lattice constant. The step in $G$ between the two values of $\kappa$, summed over all three branches with the full integrals, is 1.05 times the step in $c/\kappa$. The correction to this step is less than a tenth, and the larger $\kappa$ is 0.304 $Q$. For these parameters the disordered state reaches $T_c$ with a finite correlation length of 81.2 nm, and the helix appears there with the finite amplitude $A=$ 0.183.